# Momentum-Mismatch Transport Gap of a Periodic Graphene Grain Boundary: verification in Python

```python
"""
Result under test: a periodic graphene grain boundary of period d, whose two
sides project their Dirac points to k = 0 and k = +-2 pi/(3 d), blocks elastic
transport in a full energy window E_g = 2 pi hbar v/(3 d).
Symbols: v Dirac velocity, kappa = 2 pi/(3 d) momentum mismatch, theta = k d
Bloch phase along the boundary, a lattice constant, t nearest-neighbour hopping.
Lattice tests use a = t = 1, so hbar v = sqrt(3)/2. The (n,n) side has its
period along the armchair direction, the (m,0) side along the zigzag direction.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

ROOT3 = np.sqrt(3.0)
BOND = 1 / ROOT3
PI = np.pi

# ---------- projection classes and the need for strain ----------
K_point = np.array([4 * PI / 3, 0.0])
bonds = np.array([[0, BOND], [0.5, -BOND / 2], [-0.5, -BOND / 2]])
assert abs(np.exp(1j * bonds @ K_point).sum()) < 1e-12
classes_by_length = {}
for n in range(0, 31):
    for m in range(0, 31):
        if n + m == 0:
            continue
        period = n * np.array([1, 0]) + m * np.array([0.5, ROOT3 / 2])
        phase = K_point @ period
        assert abs(np.cos(phase) - np.cos(2 * PI * (n - m) / 3)) < 1e-9
        projects_to_zero = bool(np.cos(phase) > 0.9)
        length2 = int(round(period @ period))
        classes_by_length.setdefault(length2, set()).add(projects_to_zero)
assert all(len(c) == 1 for c in classes_by_length.values())


# ---------- projected band edges from the Bloch Hamiltonian ----------
def lowest_energy(energy, fixed):
    """Minimum of energy(fixed, free) over all fixed values and a free phase."""
    free = np.linspace(0, 2 * PI, 721)
    table = energy(fixed[:, None], free[None, :])
    row, col = np.unravel_index(np.argmin(table), table.shape)
    fine = free[col] + np.linspace(-1, 1, 801) * (free[1] - free[0])
    return energy(fixed[row], fine).min()


def edge_armchair(theta, n, hop=(1.0, 1.0)):
    phases = (theta + 2 * PI * np.arange(n)) / (2 * n)
    return lowest_energy(lambda phi, p: np.abs(
        hop[0] + 2 * hop[1] * np.cos(p) * np.exp(1j * phi)), phases)


def edge_zigzag(theta, m, hop=(1.0, 1.0)):
    phases = (theta + 2 * PI * np.arange(m)) / (2 * m)
    return lowest_energy(lambda p, phi: np.abs(
        hop[0] + 2 * hop[1] * np.cos(p) * np.exp(1j * phi)), phases)


def lattice_gap(n, m, hop_left=(1.0, 1.0), hop_right=(1.0, 1.0)):
    crossing = brentq(lambda th: edge_armchair(th, n, hop_left)
                      - edge_zigzag(th, m, hop_right), 0.3, 1.9, xtol=1e-9)
    return 2 * edge_armchair(crossing, n, hop_left)


def dirac_gap(m):
    return 2 * PI * (ROOT3 / 2) / (3 * m)


convergence = []
for n, m in ((4, 7), (15, 26), (56, 97)):
    ratio = lattice_gap(n, m) / dirac_gap(m)
    convergence.append((n, m, ratio))
    assert abs(ratio - 1) < 0.15 / m      # lattice corrections fall as 1/d

# full scan over the zone: no lower energy conducts
scan = np.linspace(0, PI, 401)
joint_edge = min(max(edge_armchair(th, 4), edge_zigzag(th, 7)) for th in scan)
assert 0.999 < joint_edge / (lattice_gap(4, 7) / 2) < 1.02

# ---------- offset of the neutrality energies ----------
left_edges = np.array([edge_armchair(th, 15) for th in scan])
right_edges = np.array([edge_zigzag(th, 26) for th in scan])
gap26 = dirac_gap(26)
energies = np.linspace(-1, 1, 2001) * gap26
offset_results = []
for offset_ratio, expected in ((0.5, 1.0), (0.9, 1.0), (1.2, 0.0)):
    shift = offset_ratio * gap26 / 2
    is_open = ((np.abs(energies[:, None] - shift) >= left_edges)
               & (np.abs(energies[:, None] + shift) >= right_edges)).any(axis=1)
    width = (~is_open).sum() * (energies[1] - energies[0]) / gap26
    offset_results.append((offset_ratio, width))
    assert abs(width - expected) < 0.02

# ---------- unequal velocities ----------
vL, vR = 1.3 * ROOT3 / 2, ROOT3 / 2
unequal_formula = 2 * (2 * PI / (3 * 26)) * vL * vR / (vL + vR)
unequal_lattice = lattice_gap(15, 26, hop_left=(1.3, 1.3))
assert abs(unequal_lattice / unequal_formula - 1) < 0.01

# ---------- transmission between two half-planes built from atoms ----------
ARMCHAIR = (np.array([[0, 0], [0, BOND], [0.5, ROOT3 / 2],
                      [0.5, 2.5 * BOND]]), 1.0, ROOT3, 4)
ZIGZAG = (np.array([[0, 0], [BOND / 2, 0.5], [ROOT3 / 2, 0.5],
                    [2 * BOND, 0]]), ROOT3, 1.0, 7)
N_THETA = 60
thetas = (np.arange(N_THETA) + 0.5) * PI / N_THETA
d_theta = PI / N_THETA
PERIOD = 7.0


def dagger(matrix):
    return np.conj(np.swapaxes(matrix, -1, -2))


def lead(kind, direction):
    """Positions, layer Hamiltonian and hopping to the next deeper layer."""
    cell, depth, height, copies = kind
    pos = np.vstack([cell + [0, c * height] for c in range(copies)])

    def hopping(x_shift):
        total = np.zeros((N_THETA, len(pos), len(pos)), complex)
        for s in (-1, 0, 1):
            image = pos + [x_shift, s * copies * height]
            dist = np.linalg.norm(image[None] - pos[:, None], axis=2)
            total -= (np.abs(dist - BOND) < 1e-6) * np.exp(
                1j * s * thetas)[:, None, None]
        return total
    scaled = pos * [1, PERIOD / (copies * height)]
    return scaled, hopping(0.0), hopping(direction * depth)


def surface_green(z, layer, deeper):
    unit = np.eye(layer.shape[-1])
    surface, bulk = layer.copy(), layer.copy()
    down, up = deeper, dagger(deeper)
    for _ in range(45):
        g = np.linalg.inv(z * unit - bulk)
        down_g, up_g = down @ g, up @ g
        step = down_g @ up
        surface = surface + step
        bulk = bulk + step + up_g @ down
        down, up = down_g @ down, up_g @ up
        if max(np.abs(down).max(), np.abs(up).max()) < 1e-12:
            break
    return np.linalg.inv(z * unit - surface)


def transmission(energy, left_kind, right_kind):
    z = energy + 1e-6j
    pos_l, h_l, deep_l = lead(left_kind, -1)
    pos_r, h_r, deep_r = lead(right_kind, +1)
    pos_l = pos_l - [pos_l[:, 0].max() + 0.55, 0]
    pos_r = pos_r + [0, 0.1]
    join = np.zeros((N_THETA, len(pos_l), len(pos_r)), complex)
    for s in (-1, 0, 1):
        dist = np.linalg.norm((pos_r + [0, s * PERIOD])[None]
                              - pos_l[:, None], axis=2)
        join -= np.where(dist < 1.2, np.exp(-3 * (dist / BOND - 1)), 0) \
            * np.exp(1j * s * thetas)[:, None, None]
    sigma_l = dagger(join) @ surface_green(z, h_l, deep_l) @ join
    sigma_r = deep_r @ surface_green(z, h_r, deep_r) @ dagger(deep_r)
    green = np.linalg.inv(z * np.eye(len(pos_r)) - h_r - sigma_l - sigma_r)
    gamma_l = 1j * (sigma_l - dagger(sigma_l))
    gamma_r = 1j * (sigma_r - dagger(sigma_r))
    product = gamma_l @ green @ gamma_r @ dagger(green)
    return np.trace(product, axis1=1, axis2=2).real


half_gap = lattice_gap(4, 7) / 2
blocked = [transmission(f * half_gap, ARMCHAIR, ZIGZAG).max()
           for f in (0.3, 0.6, 0.95)]
assert max(blocked) < 1e-3
just_above = transmission(1.1 * half_gap, ARMCHAIR, ZIGZAG).max()
assert just_above > 5e-3
control = transmission(0.6 * half_gap, ZIGZAG, ZIGZAG).max()
assert control > 0.05

# ---------- worked example in engineering units ----------
a_nm, velocity = 0.246, 1.0e6
hbar_v = const.hbar * velocity / const.e * 1e9            # eV nm
t_eV = 2 * hbar_v / (ROOT3 * a_nm)
d_nm = 7 * a_nm
kappa = 2 * PI / (3 * d_nm)                               # 1/nm
gap_eV = hbar_v * kappa
gap_lattice_eV = lattice_gap(4, 7) * t_eV

# doping at the gap edge, against a count of lattice states
n_edge = PI / (9 * d_nm**2) * 1e14                        # 1/cm2
u = (np.arange(1500) + 0.5) * 2 * PI / 1500
bloch_sum = np.abs(1 + np.exp(1j * u)[:, None] + np.exp(1j * u)[None, :])
filled = (bloch_sum < gap_eV / 2 / t_eV).mean()
n_count = 2 * filled / (ROOT3 / 2 * a_nm**2) * 1e14
assert abs(n_count / n_edge - 1) < 0.03

# doped boundary: open momentum range and conductance
fermi_eV = 0.6
radius = fermi_eV / hbar_v
assert kappa / 2 < radius < kappa
T_doped = transmission(fermi_eV / t_eV, ARMCHAIR, ZIGZAG)
open_range = (T_doped > 1e-3).sum() * d_theta / d_nm
open_formula = 2 * radius - kappa
assert abs(open_range - open_formula) < 3 * d_theta / d_nm
assert T_doped.max() < 1.001
quantum = 2 * const.e**2 / const.h                       # S
to_mS_um = 1e3 * 1e3                                     # S/nm to mS/um
G_bound = quantum * open_formula / PI * to_mS_um
G_pristine = quantum * 2 * radius / PI * to_mS_um
G_model = quantum * T_doped.sum() * d_theta / (PI * d_nm) * to_mS_um
assert 0 < G_model < G_bound

# thermal activation at neutrality, ideal cones and an infinitely long boundary
thermal = []
for temp in (300.0, 378.0):
    kT = const.k * temp / const.e
    ratio = np.log1p(np.exp(-gap_eV / (2 * kT))) / np.log(2)

    def window(E):
        return 1 / (4 * kT * np.cosh(E / (2 * kT))**2)
    through = quad(lambda E: window(E) * (2 * E - gap_eV), gap_eV / 2,
                   gap_eV / 2 + 40 * kT, epsabs=0, epsrel=1e-9)[0]
    pristine = quad(lambda E: window(E) * 2 * E, 0, 40 * kT,
                    epsabs=0, epsrel=1e-9)[0]
    assert abs(through / pristine / ratio - 1) < 1e-5
    thermal.append((temp, ratio))

# strain needed for a common period, carried by one side or the other;
# bonds deform uniformly, without relaxation between the sublattices
decay, poisson = 3.0, 0.17


def strained_hops(strain, along_bond):
    """Hops of the bond on the symmetry axis and of the two tilted bonds."""
    par, perp = 1 + strain, 1 - poisson * strain
    if along_bond:
        lengths = np.array([par, np.hypot(par / 2, ROOT3 / 2 * perp)])
    else:
        lengths = np.array([perp, np.hypot(ROOT3 / 2 * par, perp / 2)])
    return tuple(np.exp(-decay * (lengths - 1)))


strain_left = 7 / (4 * ROOT3) - 1
strain_right = 4 * ROOT3 / 7 - 1
hops_left = strained_hops(strain_left, True)
hops_right = strained_hops(strain_right, False)
gap_strain_left = lattice_gap(4, 7, hop_left=hops_left) * t_eV
gap_strain_right = lattice_gap(4, 7, hop_right=hops_right) * t_eV
dirac_x = np.arccos(hops_right[0] / (2 * hops_right[1]))
theta_shifted = (14 * dirac_x) % (2 * PI)
slope_l, slope_r = 1 / 8, hops_right[1] * np.sin(dirac_x) / 7
shifted_formula = 2 * theta_shifted * slope_l * slope_r / (slope_l + slope_r) * t_eV
assert abs(gap_strain_right / shifted_formula - 1) < 0.03
left_formula = 2 * (2 * PI / 3) * (hops_left[0] / 8) * (ROOT3 / 14) \
    / (hops_left[0] / 8 + ROOT3 / 14) * t_eV
assert abs(gap_strain_left / left_formula - 1) < 0.03

smear_eV = hbar_v * 2 * PI / 100.0
phonon_eV = const.hbar * 2.0e4 * kappa * 1e9 / const.e
phonon_number = 1 / np.expm1(phonon_eV * const.e / (const.k * 300.0))

print(f"lattice constant a = {a_nm:.3f} nm, velocity v = {velocity:.2e} m/s")
print(f"hbar v = {hbar_v:.4f} eV nm, hopping t = {t_eV:.3f} eV")
print(f"boundary (4,4)|(7,0): period d = {d_nm:.3f} nm")
print(f"momentum mismatch kappa = {kappa:.4f} 1/nm")
print(f"transport gap, formula = {gap_eV:.4f} eV")
print(f"half-gap from neutrality = {gap_eV / 2:.4f} eV")
print(f"gap times period = {gap_eV * d_nm:.4f} eV nm")
print(f"gap, lattice bands with unstrained hops = {gap_lattice_eV:.4f} eV")
for n, m, ratio in convergence:
    print(f"lattice gap / formula, ({n},{n})|({m},0) = {ratio:.5f}")
for offset_ratio, width in offset_results:
    print(f"offset U/E_g = {offset_ratio:.1f}: blocked width/E_g = {width:.3f}")
print(f"left velocity x1.3: lattice gap/formula = {unequal_lattice / unequal_formula:.4f}")
for f, value in zip((0.3, 0.6, 0.95), blocked):
    print(f"max sampled transmission at {f:.2f} of half-gap = {value:.1e}")
print(f"max sampled transmission at 1.10 of half-gap = {just_above:.3f}")
print(f"control (7,0)|(7,0), 0.60 of half-gap: max T = {control:.3f}")
print(f"carrier density at gap edge, formula = {n_edge:.3e} 1/cm2")
print(f"carrier density at gap edge, lattice count = {n_count:.3e} 1/cm2")
print(f"doped case: Fermi energy = {fermi_eV:.2f} eV")
print(f"doped case: Fermi radius r = {radius:.4f} 1/nm")
print(f"doped case: Dirac density = {radius**2 / PI * 1e14:.3e} 1/cm2")
print(f"open range per valley, formula = {open_formula:.3f} 1/nm")
print(f"open range per valley, transmission on coarse grid = {open_range:.3f} 1/nm")
print(f"pristine ballistic conductance = {G_pristine:.3f} mS/um")
print(f"boundary conductance upper bound, ideal cones = {G_bound:.3f} mS/um")
print(f"bound / pristine = {G_bound / G_pristine:.3f}")
print(f"model-interface conductance = {G_model:.3f} mS/um")
for temp, ratio in thermal:
    print(f"thermal bound / pristine at {temp:.0f} K = {ratio:.2e}")
print(f"hopping decay = {decay:.1f}, Poisson ratio = {poisson:.2f}")
print(f"strain if (4,4) side carries it = {100 * strain_left:.2f} %")
print(f"gap with (4,4) side strained = {gap_strain_left:.4f} eV")
print(f"strain if (7,0) side carries it = {100 * strain_right:.2f} %")
print(f"shifted projection k d = {theta_shifted:.4f} rad (ideal {2 * PI / 3:.4f})")
print(f"gap with (7,0) side strained = {gap_strain_right:.4f} eV")
print(f"momentum smearing, 100 nm boundary = {smear_eV:.4f} eV")
print(f"acoustic phonon at kappa, 2e4 m/s = {1e3 * phonon_eV:.1f} meV")
print(f"its thermal occupation at 300 K = {phonon_number:.2f}")
print("OK")
```

Running it gives:

```
lattice constant a = 0.246 nm, velocity v = 1.00e+06 m/s
hbar v = 0.6582 eV nm, hopping t = 3.090 eV
boundary (4,4)|(7,0): period d = 1.722 nm
momentum mismatch kappa = 1.2163 1/nm
transport gap, formula = 0.8006 eV
half-gap from neutrality = 0.4003 eV
gap times period = 1.3786 eV nm
gap, lattice bands with unstrained hops = 0.7942 eV
lattice gap / formula, (4,4)|(7,0) = 0.99211
lattice gap / formula, (15,15)|(26,0) = 1.00313
lattice gap / formula, (56,56)|(97,0) = 0.99924
offset U/E_g = 0.5: blocked width/E_g = 1.006
offset U/E_g = 0.9: blocked width/E_g = 1.008
offset U/E_g = 1.2: blocked width/E_g = 0.004
left velocity x1.3: lattice gap/formula = 1.0039
max sampled transmission at 0.30 of half-gap = 4.0e-05
max sampled transmission at 0.60 of half-gap = 4.6e-06
max sampled transmission at 0.95 of half-gap = 7.8e-06
max sampled transmission at 1.10 of half-gap = 0.149
control (7,0)|(7,0), 0.60 of half-gap: max T = 1.000
carrier density at gap edge, formula = 1.177e+13 1/cm2
carrier density at gap edge, lattice count = 1.180e+13 1/cm2
doped case: Fermi energy = 0.60 eV
doped case: Fermi radius r = 0.9116 1/nm
doped case: Dirac density = 2.645e+13 1/cm2
open range per valley, formula = 0.607 1/nm
open range per valley, transmission on coarse grid = 0.639 1/nm
pristine ballistic conductance = 44.964 mS/um
boundary conductance upper bound, ideal cones = 14.967 mS/um
bound / pristine = 0.333
model-interface conductance = 0.964 mS/um
thermal bound / pristine at 300 K = 2.72e-07
thermal bound / pristine at 378 K = 6.64e-06
hopping decay = 3.0, Poisson ratio = 0.17
strain if (4,4) side carries it = 1.04 %
gap with (4,4) side strained = 0.7822 eV
strain if (7,0) side carries it = -1.03 %
shifted projection k d = 2.3085 rad (ideal 2.0944)
gap with (7,0) side strained = 0.8881 eV
momentum smearing, 100 nm boundary = 0.0414 eV
acoustic phonon at kappa, 2e4 m/s = 16.0 meV
its thermal occupation at 300 K = 1.17
OK
```
